**Independent ACE invariants from the Gramian, with character counts**

For slots $(n_t,l_t)$, $t=1..N$, the program builds the matrix $C$ of sequential Clebsch–Gordan couplings to total $L=0$, the invariants $B=Ca$ with $a_{\mathbf m}=\prod_tA_{n_tl_tm_t}$ and $A_{nlm}=\sum_jR_n(r_j/r_c)Y_{lm}(\hat{\mathbf r}_j)$, and the Gramian $G=CSC^T$, where $S$ averages over the group $H$ of permutations of equal slots. The result under test is that $G$ has singular values 0 or 1, that $GB=B$, and that rank $G$ = tr $G$ = the SO(3) average of the product of symmetric-power characters. For 16 tuples it asserts orthonormality of $C$, the 0/1 spectrum, and agreement of the rank with the class integral, an Euler-angle quadrature, weight counting and the rank of $B$ sampled on random $N$-neighbour environments; for all but the largest tuple the path count and rank are also matched to the dimensions of the null space of $J_+$ on the $M=0$ states and of its part fixed by the slot transpositions, and for $N\le5$ the orbit sum is matched to explicit permutation sums. It asserts rotation invariance, the inversion sign $(-1)^{\Sigma l}$, real $B$ for even $\Sigma l$ and imaginary $B$ for odd $\Sigma l$, the O(3) count, the polarization identity on one tuple, the overlap $(|H|/N!)G$ by exact quadrature on two tuples, and, for four equal slots with $l=2,3,4$, the $6j$ formula, the trivial action of the Klein group and the cycle-type traces. It also asserts three failure cases: a lower sampled rank with too few neighbours for two tuples, and a fractional singular value for an incomplete coupling set. The output lists the counts, for example 65 couplings and rank 2 for six slots $(1,2)$, with the largest distance of a singular value from 0 or 1 printed as $4\times10^{-16}$ (one figure). It then gives a four-neighbour model with $r_c=6$ bohr, where $l=2$ has one function, $\tilde B=0.817944$, and $l=3$ has two, with $B_4$ and $B_6$ expressed through $B_0$ and $B_2$.

## Check in Python

```python
# ACE invariants for a tuple of slots (n_t,l_t), t=1..N.
# phi_nlm(r)=R_n(r/rc) Y_lm, A_nlm=sum_j phi_nlm(r_j), a_m=prod_t A_{n_t l_t m_t}.
# C: rows of sequential Clebsch-Gordan couplings to total L=0, B=C a.
# H: permutations of slots with equal (n,l), S its symmetrizer, G=C S C^T.
# Claims: C orthonormal and complete; G has singular values 0 or 1; G B=B;
# rank G = tr G = Haar integral of prod_b chi(Sym^k_b V_l_b) = number of linearly
# independent B on environments with N neighbours; O(3) needs sum(l) even.
import numpy as np, itertools as it
from math import factorial as F, sqrt, pi
from fractions import Fraction
from functools import lru_cache
from scipy.special import lpmv
from scipy.sparse import csr_matrix
from scipy.spatial.transform import Rotation
from sympy import Rational, sqrt as ssqrt
from sympy.physics.wigner import wigner_6j, clebsch_gordan
rng = np.random.default_rng(7)
rc = 6.0
leg = np.polynomial.legendre.leggauss

def cg(a, ma, b, mb, J, M):
    if ma + mb != M: return 0.0
    s = Fraction(0)
    for k in range(a + b - J + 1):
        d = [k, a+b-J-k, a-ma-k, b+mb-k, J-b+ma+k, J-a-mb+k]
        if min(d) >= 0:
            den = 1
            for x in d: den *= F(x)
            s += Fraction((-1)**k, den)
    p = Fraction((2*J+1)*F(J+a-b)*F(J-a+b)*F(a+b-J), F(a+b+J+1))
    p *= F(J+M)*F(J-M)*F(a-ma)*F(a+ma)*F(b-mb)*F(b+mb)
    return float(s)*sqrt(p)

@lru_cache(None)
def cg_block(a, b, J):
    return np.array([[[cg(a, x, b, y, J, M) for y in range(-b, b+1)]
                      for x in range(-a, a+1)] for M in range(-J, J+1)])
for q in [(2,1,2,-1,2,0), (3,2,3,-1,4,1), (4,-2,2,1,3,-1), (1,0,3,2,2,2)]:
    assert abs(cg(*q) - float(clebsch_gordan(q[0], q[2], q[4], q[1], q[3], q[5]))) < 1e-13

def couplings(ls):
    st = [(ls[0], np.eye(2*ls[0]+1))]
    for k in range(1, len(ls)):
        rest = sum(ls[k+1:])
        st = [(J, np.einsum('Mam,ax->Mxm', cg_block(L, ls[k], J), T).reshape(2*J+1, -1))
              for L, T in st for J in range(abs(L-ls[k]), min(L+ls[k], rest)+1)]
    return np.vstack([T for _, T in st])

def groups(sl):
    return [[t for t in range(len(sl)) if sl[t] == s] for s in sorted(set(sl))]

def gram_orbit(sl, C):
    dims = [2*l+1 for _, l in sl]
    idx = np.indices(dims).reshape(len(sl), -1)
    for g in groups(sl): idx[g] = np.sort(idx[g], axis=0)
    _, inv, cnt = np.unique(np.ravel_multi_index(tuple(idx), dims), return_inverse=True, return_counts=True)
    E = csr_matrix((np.ones(inv.size), (inv.ravel(), np.arange(inv.size))))
    Ct = (E @ C.T).T
    return (Ct/cnt) @ Ct.T

def permuted(T, p): return T.transpose([0] + [1+i for i in p]).reshape(T.shape[0], -1)

def gram_perm(sl, C):
    T = C.reshape([-1] + [2*l+1 for _, l in sl])
    H = [p for p in it.permutations(range(len(sl))) if all(sl[p[t]] == sl[t] for t in range(len(sl)))]
    return sum(C @ permuted(T, p).T for p in H)/len(H)

def nullity_counts(sl, C):
    # dimensions of the kernel of total J+ on the M=0 states and of its part fixed by slot transpositions
    ls = [l for _, l in sl]
    allm = list(it.product(*[range(-l, l+1) for l in ls]))
    col = [i for i, m in enumerate(allm) if sum(m) == 0]
    m0 = {allm[i]: k for k, i in enumerate(col)}
    m1 = {m: k for k, m in enumerate(m for m in allm if sum(m) == 1)}
    Jp = np.zeros((len(m1), len(m0)))
    for m, k in m0.items():
        for t, l in enumerate(ls):
            if m[t] < l:
                Jp[m1[m[:t]+(m[t]+1,)+m[t+1:]], k] += sqrt(l*(l+1) - m[t]*(m[t]+1))
    assert abs(Jp @ C[:, col].T).max() < 1e-12
    assert abs((C[:, col]**2).sum() - (C**2).sum()) < 1e-12
    K = Jp.T @ Jp; full = int((np.linalg.eigvalsh(K) < 1e-8).sum())
    for g in groups(sl):
        for s, t in zip(g, g[1:]):
            for m, k in m0.items():
                w = list(m); w[s], w[t] = w[t], w[s]
                K[k, k] += 1; K[m0[tuple(w)], k] -= 1
    return full, int((np.linalg.eigvalsh(K) < 1e-8).sum())

def pj(l, j, th): return sum(np.cos(m*j*th) for m in range(-l, l+1))
def chi(sl, th, par=1):
    out = np.ones_like(th)
    for g in groups(sl):
        l = sl[g[0]][1]; h = [np.ones_like(th)]
        for k in range(1, len(g)+1):
            h.append(sum(par**(l*j)*pj(l, j, th)*h[k-j] for j in range(1, k+1))/k)
        out = out*h[-1]
    return out
def class_int(f, deg):
    th = 2*pi*np.arange(deg+2)/(deg+2)
    return np.mean((1-np.cos(th))*f(th))
xb, wb = leg(10); ang = 2*pi*np.arange(18)/18
eul = np.array([(a, np.arccos(b), c) for a in ang for b in xb for c in ang])
weul = np.array([w/2/18**2 for a in ang for w in wb for c in ang])
theul = np.arccos(np.clip((np.trace(Rotation.from_euler('ZYZ', eul).as_matrix(), axis1=1, axis2=2)-1)/2, -1, 1))
def weight_count(sl):
    poly = np.array([1])
    for g in groups(sl):
        l = sl[g[0]][1]; c = np.zeros(2*l*len(g)+1, dtype=int)
        for mu in it.combinations_with_replacement(range(2*l+1), len(g)): c[sum(mu)] += 1
        poly = np.convolve(poly, c)
    mid = len(poly)//2
    return int(poly[mid] - poly[mid+1])

xr, wr = leg(12); xr = (xr+1)/2; wr = wr/2
prim = lambda x: np.array([np.clip(1-x, 0, None)**2*x**k for k in range(4)])
Linv = np.linalg.inv(np.linalg.cholesky((prim(xr)*wr*xr**2) @ prim(xr).T))
def R(n, x): return np.tensordot(Linv[n-1], prim(x), axes=1)
assert abs(R(1, np.array([0.3]))[0] - sqrt(105)*0.49) < 1e-11
def Y(l, c, ph):
    pos = [sqrt((2*l+1)/(4*pi)*F(l-m)/F(l+m))*lpmv(m, l, c)*np.exp(1j*m*ph) for m in range(l+1)]
    return np.stack([(-1)**m*pos[m].conj() for m in range(l, 0, -1)] + pos, axis=-1)
def phi(n, l, p):
    r = np.linalg.norm(p, axis=-1)
    return R(n, r/rc)[..., None]*Y(l, p[..., 2]/r, np.arctan2(p[..., 1], p[..., 0]))
def contract(vs, C):
    a = vs[0]
    for v in vs[1:]: a = (a[:, :, None]*v[:, None, :]).reshape(len(a), -1)
    return a @ C.T
def evalB(sl, C, p, scaled=True):
    A = [phi(n, l, p).sum(axis=1) for n, l in sl]
    if scaled: A = [v/np.linalg.norm(v, axis=1, keepdims=True) for v in A]
    return contract(A, C)
def envs(ns, J):
    u = rng.normal(size=(ns, J, 3)); u /= np.linalg.norm(u, axis=-1, keepdims=True)
    return u*rc*rng.uniform(0.15, 0.9, size=(ns, J, 1))
def num_rank(B):
    s = np.linalg.svd(B, compute_uv=False)/sqrt(len(B))
    assert np.all((s < 1e-11) | (s > 1e-6))
    return int((s > 1e-6).sum())

cases = ["11 11 11", "11 21 31", "12 12 12", "11 11 11 11", "12 12 12 12", "12 12 12 22",
         "12 12 22 22", "12 22 12 22", "12 22 32 42", "13 13 13 13", "14 14 14 14",
         "11 11 12 13", "11 11 12 12 12", "12 12 12 12 12", "11 11 11 11 11 11", "12 12 12 12 12 12"]
parse = lambda s: [(int(w[0]), int(w[1])) for w in s.split()]
Q, _ = np.linalg.qr(rng.normal(size=(3, 3))); Q *= np.linalg.det(Q)
print("slots nl | couplings, rank G, tr G, char SO3, sampled rank, char O3 (counts)")
data = {}; dev = 0.0
for name in cases:
    sl = parse(name); ls = [l for _, l in sl]; N = len(sl); sumL = sum(ls)
    C = couplings(ls); nc = len(C)
    assert abs(C @ C.T - np.eye(nc)).max() < 1e-12
    G = gram_orbit(sl, C)
    if N <= 5: assert abs(G - gram_perm(sl, C)).max() < 1e-12
    U, s, _ = np.linalg.svd(G); r = int((s > 0.5).sum())
    dev = max(dev, np.minimum(s, abs(1-s)).max()); assert dev < 1e-11
    cso = class_int(lambda th: chi(sl, th), sumL)
    co = (cso + class_int(lambda th: chi(sl, th, -1), sumL))/2
    assert abs(cso - r) < 1e-10 and abs(np.trace(G) - r) < 1e-10
    assert abs(weul @ chi(sl, theul) - r) < 1e-8 and weight_count(sl) == r
    assert abs(class_int(lambda th: chi(list(enumerate(ls)), th), sumL) - nc) < 1e-9
    if C.shape[1] < 7000: assert nullity_counts(sl, C) == (nc, r)
    p = envs(2*nc+10, N); B = evalB(sl, C, p); rs = num_rank(B)
    assert rs == r and abs(B @ G - B).max() < 1e-11
    if r: assert num_rank(B @ U[:, :r]) == r
    assert abs(evalB(sl, C, p @ Q.T) - B).max() < 1e-11
    Binv = evalB(sl, C, -p)
    assert abs(Binv - (-1)**sumL*B).max() < 1e-11
    assert abs(co - num_rank((B + Binv)/2)) < 1e-10
    assert abs(B.imag if sumL % 2 == 0 else B.real).max() < 1e-11
    data[name] = (sl, C, G, U, s)
    print(f"{name} | {nc}, {r}, {abs(np.trace(G)):.6f}, {abs(cso):.6f}, {rs}, {abs(co):.6f}")
print(f"max distance of any singular value of G from 0 or 1: {dev:.0e}")

def quad_gram(Ph, C):
    f = C.reshape([-1] + [x.shape[1] for x in Ph])
    for x in Ph: f = np.tensordot(f, x, axes=([1], [1]))
    ps = list(it.permutations(range(len(Ph))))
    fs = sum(permuted(f, p) for p in ps)/len(ps)
    return fs.conj() @ fs.T
def sphere(l):
    c, w = leg(l+1); ph = 2*pi*np.arange(2*l+1)/(2*l+1)
    return (np.sqrt(w*2*pi/(2*l+1))[:, None, None]*Y(l, c[:, None]+0*ph, ph+0*c[:, None])).reshape(-1, 2*l+1)
sl, C, G = data["12 12 12 12"][:3]
assert abs(quad_gram([sphere(2)]*4, C) - G).max() < 1e-11
sl = parse("11 11 21 21"); C = couplings([1]*4); G = gram_orbit(sl, C)
x5, w5 = leg(5); x5 = (x5+1)/2; w5 = w5/2
Gq = quad_gram([np.kron((R(n, x5)*x5*np.sqrt(w5))[:, None], sphere(1)) for n, _ in sl], C)
assert abs(Gq - G*4/24).max() < 1e-10
print(f"11 11 21 21: tr G = {np.trace(G):.6f}, tr(quadrature overlap) = {np.trace(Gq).real:.6f}")
sl, C = data["12 12 22 22"][:2]; p = envs(3, 4)
lhs = sum((-1)**(4-k)*evalB(sl, C, p[:, list(q)], False) for k in range(1, 5) for q in it.combinations(range(4), k))
rhs = sum(contract([phi(*sl[t], p[:, q[t]]) for t in range(4)], C) for q in it.permutations(range(4)))
assert abs(lhs - rhs).max() < 1e-10*(1 + abs(rhs).max()) and abs(rhs).max() > 1e-4
for name, J in [("13 13 13 13", 1), ("11 21 31", 2)]:
    sl, C, G, U, s = data[name]; rj = num_rank(evalB(sl, C, envs(30, J)))
    assert rj < (s > 0.5).sum()
    print(f"{name}: sampled rank with only {J} neighbour(s) = {rj}")
sl, C = data["12 12 12 12"][:2]
si = np.linalg.svd(gram_perm(sl, C[[0, 2]]), compute_uv=False); assert 0.1 < si[0] < 0.9
print(f"12^4, only L=0,2 kept: singular values {si[0]:.6f}, {si[1]:.6f}")

fmt = lambda v: " ".join(f"{(0.0 if abs(x) < 5e-7 else x):.6f}" for x in v)
pos = np.array([[3, 0, 0], [0, 3.5, 1], [-1, -2, 3], [1.5, -2.5, -2.0]])
print(f"example: rc = {rc} bohr, R1(0) = {Linv[0,0]:.6f}; A, B, G dimensionless")
for v in pos:
    r = np.linalg.norm(v); print(f"r = {v.tolist()} bohr, |r| = {r:.6f} bohr, R1 = {float(R(1, np.array(r/rc))):.6f}")
cyc = [((0,1,2,3), (1,1,1,1), 1), ((1,0,2,3), (2,1,1), 6), ((1,0,3,2), (2,2), 3), ((1,2,0,3), (3,1), 8), ((1,2,3,0), (4,), 6)]
for l in (2, 3, 4):
    sl, C, G, U, s = data[" ".join([f"1{l}"]*4)]; d = 2*l+1
    G6 = [[(int(a == b) + 2*ssqrt((2*a+1)*(2*b+1))*wigner_6j(l, l, a, l, l, b))/3 if a % 2 == 0 and b % 2 == 0
           else Rational(0) for b in range(d)] for a in range(d)]
    assert abs(np.array([[float(x) for x in row] for row in G6]) - G).max() < 1e-12
    assert abs(G[0, 0] - (2*l+3)/(3*d)) < 1e-12
    ints = [class_int(lambda th: np.prod([pj(l, j, th) for j in c], axis=0), 4*l) for _, c, _ in cyc]
    for (q, _, _), I in zip(cyc, ints):
        assert abs(np.trace(C @ permuted(C.reshape([-1]+[d]*4), q).T) - I) < 1e-10
    for q in [(1,0,3,2), (2,3,0,1)]:
        assert abs(permuted(C.reshape([-1]+[d]*4), q) - C).max() < 1e-12
    tot = sum(n*I for (_, _, n), I in zip(cyc, ints))/24
    assert abs(tot - np.trace(G)) < 1e-10
    A = phi(1, l, pos).sum(axis=0); A2 = (abs(A)**2).sum()
    B = evalB(sl, C, pos[None], False)[0].real
    assert abs(B[0] - A2**2/d) < 1e-11 and abs(B[1::2]).max() < 1e-11
    if l == 4: continue
    print(f"l={l} Re A_m, m=0..l: {fmt(A[l:].real)}")
    print(f"l={l} Im A_m, m=0..l: {fmt(A[l:].imag)}")
    print(f"l={l} |A|^2 = {A2:.6f}, |A|^4/(2l+1) = {A2**2/d:.6f}")
    for a in range(0, d, 2): print(f"l={l} G[{a}, even L]: {fmt(G[a, ::2])}")
    print(f"l={l} exact G_LL, even L: {[G6[a][a] for a in range(0, d, 2)]}")
    print(f"l={l} singular values: {fmt(s)}")
    print(f"l={l} B_L, L=0..2l: {fmt(B)}")
    print(f"l={l} <p1^4>,<p1^2p2>,<p2^2>,<p1p3>,<p4>: " + " ".join(f"{I:.3f}" for I in ints))
    print(f"l={l} weighted (1,6,3,8,6)/24 sum: {tot:.6f}")
    if l == 2:
        u = U[:, 0]*np.sign(U[0, 0]); Bt = u @ B
        assert abs(Bt - A2**2/5/sqrt(7/15)) < 1e-11 and abs(B - u*Bt).max() < 1e-11
        print(f"l=2 u: {fmt(u)}")
        print(f"l=2 Btilde = u.B = {Bt:.6f}")
    else:
        minor = np.linalg.det(G[np.ix_([0, 2], [0, 2])]); assert minor > 1e-2
        W = U[[4, 6], :2] @ np.linalg.inv(U[[0, 2], :2])
        Bs = np.vstack([evalB(sl, C, envs(20, 6)).real, B])
        assert abs(Bs[:, [0, 2]] @ W.T - Bs[:, [4, 6]]).max() < 1e-11
        print(f"l=3 det G[(0,2),(0,2)] = {minor:.6f}")
        print(f"l=3 B4 = c0 B0 + c2 B2, c0 c2: {fmt(W[0])}, value {W[0] @ B[[0, 2]]:.6f}")
        print(f"l=3 B6 = c0 B0 + c2 B2, c0 c2: {fmt(W[1])}, value {W[1] @ B[[0, 2]]:.6f}")
print("verified")
```

Printed output:

```
slots nl | couplings, rank G, tr G, char SO3, sampled rank, char O3 (counts)
11 11 11 | 1, 0, 0.000000, 0.000000, 0, 0.000000
11 21 31 | 1, 1, 1.000000, 1.000000, 1, 0.000000
12 12 12 | 1, 1, 1.000000, 1.000000, 1, 1.000000
11 11 11 11 | 3, 1, 1.000000, 1.000000, 1, 1.000000
12 12 12 12 | 5, 1, 1.000000, 1.000000, 1, 1.000000
12 12 12 22 | 5, 1, 1.000000, 1.000000, 1, 1.000000
12 12 22 22 | 5, 3, 3.000000, 3.000000, 3, 3.000000
12 22 12 22 | 5, 3, 3.000000, 3.000000, 3, 3.000000
12 22 32 42 | 5, 5, 5.000000, 5.000000, 5, 5.000000
13 13 13 13 | 7, 2, 2.000000, 2.000000, 2, 2.000000
14 14 14 14 | 9, 2, 2.000000, 2.000000, 2, 2.000000
11 11 12 13 | 2, 1, 1.000000, 1.000000, 1, 0.000000
11 11 12 12 12 | 9, 2, 2.000000, 2.000000, 2, 2.000000
12 12 12 12 12 | 16, 1, 1.000000, 1.000000, 1, 1.000000
11 11 11 11 11 11 | 15, 1, 1.000000, 1.000000, 1, 1.000000
12 12 12 12 12 12 | 65, 2, 2.000000, 2.000000, 2, 2.000000
max distance of any singular value of G from 0 or 1: 4e-16
11 11 21 21: tr G = 2.000000, tr(quadrature overlap) = 0.333333
13 13 13 13: sampled rank with only 1 neighbour(s) = 1
11 21 31: sampled rank with only 2 neighbour(s) = 0
12^4, only L=0,2 kept: singular values 0.657143, 0.000000
example: rc = 6.0 bohr, R1(0) = 10.246951; A, B, G dimensionless
r = [3.0, 0.0, 0.0] bohr, |r| = 3.000000 bohr, R1 = 2.561738
r = [0.0, 3.5, 1.0] bohr, |r| = 3.640055 bohr, R1 = 1.585243
r = [-1.0, -2.0, 3.0] bohr, |r| = 3.741657 bohr, R1 = 1.451683
r = [1.5, -2.5, -2.0] bohr, |r| = 3.535534 bohr, R1 = 1.728772
l=2 Re A_m, m=0..l: -0.791386 0.560855 0.089559
l=2 Im A_m, m=0..l: 0.000000 -0.377083 -0.240454
l=2 |A|^2 = 1.671470, |A|^4/(2l+1) = 0.558762
l=2 G[0, even L]: 0.466667 0.298142 0.400000
l=2 G[2, even L]: 0.298142 0.190476 0.255551
l=2 G[4, even L]: 0.400000 0.255551 0.342857
l=2 exact G_LL, even L: [7/15, 4/21, 12/35]
l=2 singular values: 1.000000 0.000000 0.000000 0.000000 0.000000
l=2 B_L, L=0..2l: 0.558762 0.000000 0.356980 0.000000 0.478939
l=2 <p1^4>,<p1^2p2>,<p2^2>,<p1p3>,<p4>: 5.000 1.000 5.000 -1.000 1.000
l=2 weighted (1,6,3,8,6)/24 sum: 1.000000
l=2 u: 0.683130 0.000000 0.436436 0.000000 0.585540
l=2 Btilde = u.B = 0.817944
l=3 Re A_m, m=0..l: 0.177771 0.963322 -0.346561 -0.792064
l=3 Im A_m, m=0..l: 0.000000 1.099041 0.939530 0.585233
l=3 |A|^2 = 8.248735, |A|^4/(2l+1) = 9.720232
l=3 G[0, even L]: 0.428571 0.212959 0.285714 0.343386
l=3 G[2, even L]: 0.212959 0.484127 -0.319438 0.319931
l=3 G[4, even L]: 0.285714 -0.319438 0.753247 0.046825
l=3 G[6, even L]: 0.343386 0.319931 0.046825 0.334055
l=3 exact G_LL, even L: [3/7, 61/126, 58/77, 463/1386]
l=3 singular values: 1.000000 1.000000 0.000000 0.000000 0.000000 0.000000 0.000000
l=3 B_L, L=0..2l: 9.720232 0.000000 4.886496 0.000000 6.411275 0.000000 7.810464
l=3 <p1^4>,<p1^2p2>,<p2^2>,<p1p3>,<p4>: 7.000 1.000 7.000 1.000 1.000
l=3 weighted (1,6,3,8,6)/24 sum: 2.000000
l=3 det G[(0,2),(0,2)] = 0.162132
l=3 B4 = c0 B0 + c2 B2, c0 c2: 1.272727 -1.219673, value 6.411275
l=3 B6 = c0 B0 + c2 B2, c0 c2: 0.605127 0.394656, value 7.810464
verified
```
